# Counting LS-Coupled Configuration State Functions and Their Growth with n_max: verification in Python

```python
"""Counting LS-coupled configuration state functions (CSFs).

Result under test: products of subshell character polynomials give the number
of CSFs with fixed L, S and parity. With all l <= n-1 and n <= n_max, single
substitutions grow linearly and double substitutions cubically in n_max.
Their first and third differences are integers given by vector coupling.
With l capped, double substitutions grow quadratically.

Symbols: a subshell is (n, l); an occupation maps subshells to electron
numbers; two_s is 2S. Polynomial entry [M_L, 2M_S] counts determinants.
Substitution rank is the number of electrons missing from the reference
occupations. One CSF represents a whole (L, S) multiplet.
"""
from functools import lru_cache
from itertools import combinations, combinations_with_replacement
from math import log, sqrt

import numpy as np
from scipy.signal import convolve2d

HALF_ML, HALF_MS = 24, 7


@lru_cache(None)
def shell_characters(l, q_max):
    """Characters of l^q for q = 0..q_max, on a centred grid."""
    chars = np.zeros((q_max + 1, 2*l*q_max + 1, 2*q_max + 1), dtype=np.int64)
    chars[0, l*q_max, q_max] = 1
    for m in range(-l, l + 1):
        for spin in (-1, 1):
            for q in range(q_max, 0, -1):
                chars[q] += np.roll(chars[q - 1], (m, spin), axis=(0, 1))
    return chars


def unit_polynomial():
    poly = np.zeros((2*HALF_ML + 1, 2*HALF_MS + 1), dtype=np.int64)
    poly[HALF_ML, HALF_MS] = 1
    return poly


def coefficient(poly, ml, two_ms):
    return int(poly[HALF_ML + ml, HALF_MS + two_ms])


def multiplicity(poly, L, two_s):
    return (coefficient(poly, L, two_s) - coefficient(poly, L + 1, two_s)
            - coefficient(poly, L, two_s + 2)
            + coefficient(poly, L + 1, two_s + 2))


def configuration_character(occupation):
    poly = unit_polynomial()
    for (_, l), q in occupation.items():
        if q:
            poly = convolve2d(poly, shell_characters(l, q)[q], mode="same")
    return poly


def substitution_characters(reference, n_top, l_cap=None):
    """Polynomials by n_max and rank, restricted to reference parity."""
    n_ref = max(n for n, _ in reference)
    parity_ref = sum(l*q for (_, l), q in reference.items()) % 2
    states = {(0, 0, 0): unit_polynomial()}
    result = {}
    for n in range(1, n_top + 1):
        highest_l = n - 1 if l_cap is None else min(n - 1, l_cap)
        for l in range(highest_l + 1):
            q_ref = reference.get((n, l), 0)
            q_top = min(4*l + 2, q_ref + 2)
            chars = shell_characters(l, q_top)
            updated = {}
            for (removed, added, parity), poly in states.items():
                for q in range(max(0, q_ref - 2), q_top + 1):
                    r = removed + max(0, q_ref - q)
                    a = added + max(0, q - q_ref)
                    if r > 2 or a > 2:
                        continue
                    key = (r, a, (parity + l*q) % 2)
                    term = poly if q == 0 else convolve2d(
                        poly, chars[q], mode="same")
                    updated[key] = updated.get(key, 0) + term
            states = updated
        if n >= n_ref:
            zero = np.zeros_like(unit_polynomial())
            result[n] = [states.get((k, k, parity_ref), zero)
                         for k in range(3)]
    return result


def ladder_count(reference, subshells, L, two_s, rank):
    """Count highest-weight states from explicit determinants."""
    orbitals = [(n, l, m, s) for n, l in subshells
                for m in range(-l, l + 1) for s in (-1, 1)]
    index = {orb: i for i, orb in enumerate(orbitals)}
    parity_ref = sum(l*q for (_, l), q in reference.items()) % 2
    determinants = []
    for det in combinations(range(len(orbitals)), sum(reference.values())):
        if sum(orbitals[i][2] for i in det) != L:
            continue
        if sum(orbitals[i][3] for i in det) != two_s:
            continue
        if sum(orbitals[i][1] for i in det) % 2 != parity_ref:
            continue
        occupied = [orbitals[i][:2] for i in det]
        missing = sum(max(0, q - occupied.count(shell))
                      for shell, q in reference.items())
        if missing == rank:
            determinants.append(det)
    if not determinants:
        return 0
    rows, entries = {}, []
    for column, det in enumerate(determinants):
        for i in det:
            n, l, m, s = orbitals[i]
            moves = []
            if m < l:
                moves.append(("L", (n, l, m + 1, s),
                              sqrt((l - m)*(l + m + 1))))
            if s == -1:
                moves.append(("S", (n, l, m, 1), 1.0))
            for kind, target, amplitude in moves:
                j = index[target]
                if j in det:
                    continue
                others = [k for k in det if k != i]
                crossed = sum(min(i, j) < k < max(i, j) for k in others)
                image = (kind, tuple(sorted(others + [j])))
                row = rows.setdefault(image, len(rows))
                entries.append((row, column, (-1)**crossed*amplitude))
    matrix = np.zeros((len(rows), len(determinants)))
    for row, column, value in entries:
        matrix[row, column] += value
    # Nonzero eigenvalues are at least one, so one half separates the kernel.
    return int(np.sum(np.linalg.eigvalsh(matrix.T @ matrix) < 0.5))


def core_data(reference, removed_count):
    """Core occupations, removed parity and their LS terms."""
    data = []
    for picks in combinations_with_replacement(sorted(reference),
                                               removed_count):
        core = dict(reference)
        for shell in picks:
            core[shell] -= 1
        if min(core.values()) < 0:
            continue
        poly = configuration_character(core)
        terms = {}
        top_l = sum(l*q for (_, l), q in core.items())
        for L in range(top_l + 1):
            for two_s in range(sum(core.values()) + 1):
                count = multiplicity(poly, L, two_s)
                if count:
                    terms[L, two_s] = count
        data.append((core, sum(l for _, l in picks) % 2, terms))
    return data


def triangle(a, b, c):
    return abs(a - b) <= c <= a + b


def single_slope(reference, L, two_s):
    total = 0
    for _, parity, terms in core_data(reference, 1):
        for (core_l, core_s), count in terms.items():
            if triangle(core_s, 1, two_s):
                total += count*sum(l % 2 == parity for l in
                                   range(abs(core_l - L), core_l + L + 1))
    return total


def pair_growth(reference, L, two_s, l_cap=None):
    """Contributions by core to the third, or capped second, difference."""
    contributions = []
    for core, parity, terms in core_data(reference, 2):
        total = 0
        for (core_l, core_s), count in terms.items():
            spins = sum(triangle(core_s, pair_s, two_s) for pair_s in (0, 2))
            for pair_l in range(abs(core_l - L), core_l + L + 1):
                if l_cap is None:
                    weight = pair_l + (pair_l % 2 == parity)
                else:
                    weight = sum(triangle(l1, l2, pair_l)
                                 and (l1 + l2) % 2 == parity
                                 for l1 in range(l_cap + 1)
                                 for l2 in range(l_cap + 1))
                total += count*spins*weight
        contributions.append((core, parity, terms, total))
    return contributions


def label(occupation):
    return " ".join(f"{n}{'spdf'[l]}{q}" for (n, l), q
                    in occupation.items() if q)


# Extraction from a product of two open-shell characters.
sample = {(2, 1): 2, (3, 2): 1}
sample_poly = configuration_character(sample)
sample_counts = {}
for two_s in (1, 3):
    for L in range(5):
        sample_counts[L, two_s] = multiplicity(sample_poly, L, two_s)
        assert sample_counts[L, two_s] == ladder_count(
            sample, list(sample), L, two_s, 0)
sample_dimension = sum((2*L + 1)*(s + 1)*count
                       for (L, s), count in sample_counts.items())
assert sample_dimension == int(sample_poly.sum())

print("Example 2p2 3d1: determinants =", int(sample_poly.sum()))
print("Coefficients for L=2, S=1/2 at (ML,2MS):",
      {(ml, ms): coefficient(sample_poly, ml, ms)
       for ml in (2, 3) for ms in (1, 3)})
for two_s in (1, 3):
    print(f"CSFs for L=0..4, 2S={two_s}:",
          [sample_counts[L, two_s] for L in range(5)])

# Reference cases: one spherical, one with nonzero orbital momentum.
n_top, l_cap = 10, 3
lithium = {(1, 0): 2, (2, 0): 1}
open_p = {(1, 0): 2, (2, 1): 2}
cases = [("Li 1s2 2s1, doublet S", lithium, 0, 1, (3, 4)),
         ("1s2 2p2, triplet P", open_p, 1, 2, (3,))]
all_characters, all_counts = {}, {}
for name, reference, L, two_s, explicit_n in cases:
    polys = substitution_characters(reference, n_top)
    counts = {n: [multiplicity(poly, L, two_s) for poly in ranks]
              for n, ranks in polys.items()}
    for n_max in explicit_n:
        shells = [(n, l) for n in range(1, n_max + 1) for l in range(n)]
        for rank in range(3):
            assert counts[n_max][rank] == ladder_count(
                reference, shells, L, two_s, rank)

    n_ref = max(n for n, _ in reference)
    l_ref = max(l for _, l in reference)
    pair_data = pair_growth(reference, L, two_s)
    max_pair_l = max(core_l + L for _, _, terms, _ in pair_data
                     for core_l, _ in terms)
    pair_start = max(n_ref, max_pair_l + l_ref)
    single_start = max(n_ref, max(core_l + L
                       for _, _, terms in core_data(reference, 1)
                       for core_l, _ in terms))
    slope = single_slope(reference, L, two_s)
    cubic_integer = sum(item[3] for item in pair_data)
    first_differences = np.diff([counts[n][1] for n in
                                 range(single_start, n_top + 1)])
    third_differences = np.diff([counts[n][2] for n in
                                 range(pair_start, n_top + 1)], n=3)
    assert len(first_differences) >= 3 and len(third_differences) >= 3
    assert np.all(first_differences == slope)
    assert np.all(third_differences == cubic_integer)

    capped_polys = substitution_characters(reference, n_top, l_cap)
    capped = {n: multiplicity(ranks[2], L, two_s)
              for n, ranks in capped_polys.items()}
    capped_start = max(n_ref, l_cap)
    capped_integer = sum(item[3] for item in
                         pair_growth(reference, L, two_s, l_cap))
    second_differences = np.diff([capped[n] for n in
                                  range(capped_start, n_top + 1)], n=2)
    assert np.all(second_differences == capped_integer)

    all_characters[name], all_counts[name] = polys, counts
    print("Reference:", name)
    print("Singles: K1 =", slope, "; linear at least from n_max =", single_start)
    print("Doubles: K =", cubic_integer, "; cubic at least from n_max =", pair_start)
    print("Third differences of doubles:", third_differences.tolist())
    for core, parity, terms, contribution in pair_data:
        print(f"  core {label(core)}, pair parity {(-1)**parity:+d}, "
              f"terms (L,2S):number {terms}, K part {contribution}")
    print(f"With l <= {l_cap}: second difference = {capped_integer}, "
          f"doubles at n_max={n_top}: {capped[n_top]} CSFs")

# Compare the lithium counts with their derived polynomial forms.
li_name = cases[0][0]
li_counts, li_polys = all_counts[li_name], all_characters[li_name]
print("Li, up to double substitutions: n_max, singles, doubles, total CSFs, even-parity determinants at ML=0, MS=1/2")
for n in range(2, n_top + 1):
    reference_count, singles, doubles = li_counts[n]
    expected_doubles = (2*(n - 2)**2 + n*(n - 1)*(2*n - 1)//3 + n - 2)
    assert reference_count == 1
    assert singles == 3*n - 5
    assert doubles == expected_doubles
    total = sum(li_counts[n])
    assert 3*total == 2*n**3 + 3*n**2 - 11*n + 6
    determinants = sum(coefficient(poly, 0, 1) for poly in li_polys[n])
    print(f"{n:2d} {singles:4d} {doubles:5d} {total:5d} {determinants:7d}")

last_poly = sum(li_polys[n_top])
all_l_count = sum(multiplicity(last_poly, L, 1) for L in range(HALF_ML))
assert all_l_count == (coefficient(last_poly, 0, 1)
                       - coefficient(last_poly, 0, 3))
print(f"Li, n_max={n_top}, even doublets of all L, up to double substitutions: {all_l_count} CSFs")
effective_power = log(li_counts[10][2]/li_counts[5][2])/log(2)
print(f"Li doubles, effective power from n_max=5 to 10: {effective_power:.3f}")
ratio = li_counts[n_top][2]/(4*n_top**3/6)
print(f"Li doubles at n_max={n_top} / leading cubic term: {ratio:.4f}")

p_counts = all_counts[cases[1][0]]
print("1s2 2p2 triplet P: n_max, reference, singles, doubles (CSFs)")
for n in range(2, n_top + 1):
    print(f"{n:2d} {p_counts[n][0]:4d} {p_counts[n][1]:4d} "
          f"{p_counts[n][2]:5d}")

print("OK")
```

Output:

```
Example 2p2 3d1: determinants = 150
Coefficients for L=2, S=1/2 at (ML,2MS): {(2, 1): 8, (2, 3): 2, (3, 1): 4, (3, 3): 1}
CSFs for L=0..4, 2S=1: [1, 2, 3, 2, 1]
CSFs for L=0..4, 2S=3: [0, 1, 1, 1, 0]
Reference: Li 1s2 2s1, doublet S
Singles: K1 = 3 ; linear at least from n_max = 2
Doubles: K = 4 ; cubic at least from n_max = 2
Third differences of doubles: [4, 4, 4, 4, 4, 4]
  core 2s1, pair parity +1, terms (L,2S):number {(0, 1): 1}, K part 2
  core 1s1, pair parity +1, terms (L,2S):number {(0, 1): 1}, K part 2
With l <= 3: second difference = 16, doubles at n_max=10: 524 CSFs
Reference: 1s2 2p2, triplet P
Singles: K1 = 6 ; linear at least from n_max = 3
Doubles: K = 31 ; cubic at least from n_max = 4
Third differences of doubles: [31, 31, 31, 31]
  core 2p2, pair parity +1, terms (L,2S):number {(0, 0): 1, (1, 2): 1, (2, 0): 1}, K part 18
  core 1s1 2p1, pair parity -1, terms (L,2S):number {(1, 0): 1, (1, 2): 1}, K part 12
  core 1s2, pair parity +1, terms (L,2S):number {(0, 0): 1}, K part 1
With l <= 3: second difference = 78, doubles at n_max=10: 2461 CSFs
Li, up to double substitutions: n_max, singles, doubles, total CSFs, even-parity determinants at ML=0, MS=1/2
 2    1     2     4      10
 3    4    13    18      68
 4    7    38    46     266
 5   10    81    92     747
 6   13   146   160    1746
 7   16   237   254    3586
 8   19   358   378    6718
 9   22   513   536   11717
10   25   706   732   19322
Li, n_max=10, even doublets of all L, up to double substitutions: 12936 CSFs
Li doubles, effective power from n_max=5 to 10: 3.124
Li doubles at n_max=10 / leading cubic term: 1.0590
1s2 2p2 triplet P: n_max, reference, singles, doubles (CSFs)
 2    1    2     2
 3    1    8    39
 4    1   14   151
 5    1   20   372
 6    1   26   733
 7    1   32  1265
 8    1   38  1999
 9    1   44  2966
10    1   50  4197
OK
```
